# Charge induced in a perfectly screening electron sheet by a point ion: a numerical check

```python
"""Charge induced in a perfectly screening electron sheet by a point ion.

Result under test: an ion of charge +Z at distance d from an infinite sheet
induces the excess electron density
    n(r) = Z d / (2 pi (r^2 + d^2)^(3/2)),
whose integral over the plane is exactly Z, so the induced charge is -Z.
Symbols: r in-plane radius, d ion-sheet distance, ell Thomas-Fermi screening
length of a real sheet (ell = 0 is perfect), L gate-sheet distance,
kappa relative permittivity, q in-plane wave number. Lengths are in nm, Z = 1.
In the tests potentials are in units of e^2/(4 pi eps0 kappa), per nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import ellipkm1, expit, j0

# ---------- inputs: rough typical GaAs/AlGaAs quantum well ----------
d = 30.0             # ion to well centre, nm
width = 10.0         # well width, nm
sheet_cm2 = 3.0e11   # electron density, cm^-2
mass = 0.067         # effective mass / electron mass
kappa = 12.9         # relative permittivity
L = 150.0            # gate to sheet, nm
T_use, T_room = 4.0, 300.0
PER_NM2_TO_CM2 = 1e14
sheet = sheet_cm2 / PER_NM2_TO_CM2

# ---------- derived material quantities ----------
a0 = const.physical_constants["Bohr radius"][0] * 1e9
ell = a0 * kappa / (2 * mass)
meV = 1e-3 * const.e
dos = mass * const.m_e / (np.pi * const.hbar**2) * meV * 1e-18  # 1/(meV nm^2)
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa) / meV * 1e9
E_F = sheet / dos
k_F = np.sqrt(2 * np.pi * sheet)
r_s = 1 / (np.sqrt(np.pi * sheet) * 2 * ell)
# density of states in SI must agree with the atomic-unit screening length
assert abs(2 * np.pi * ell * coulomb * dos - 1) < 1e-6


def perfect_density(r, dist=d):
    return dist / (2 * np.pi * (r * r + dist * dist) ** 1.5)


def enclosed(R):
    return 1 - d / np.sqrt(R * R + d * d)


nodes, weights = np.polynomial.laguerre.laggauss(40)


def real_density(r):
    """Thomas-Fermi sheet: average of perfect results at distances d+ell*s."""
    return float(np.sum(weights * perfect_density(r, d + ell * nodes)))


def sheet_potential(density, r, outer=np.inf):
    """In-plane Coulomb potential, summed ring by ring (r > 0)."""
    def ring(s):
        gap = max(((r - s) / (r + s)) ** 2, 1e-300)
        return density(s) * 4 * s / (r + s) * ellipkm1(gap)
    edges = [0, r, r + 3 * d, np.inf] if np.isinf(outer) else [0, outer]
    return sum(quad(ring, a, b, epsabs=1e-11, epsrel=1e-9, limit=300)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# ---------- defining condition: potential in the plane ----------
worst_perfect = worst_real = 0.0
for r in (1.0, 30.0, 90.0):
    ion = 1 / np.hypot(r, d)
    left = ion - sheet_potential(perfect_density, r)
    worst_perfect = max(worst_perfect, abs(left) * d)
    left = ion - sheet_potential(real_density, r)
    expected = 2 * np.pi * ell * real_density(r)
    worst_real = max(worst_real, abs(left - expected) * d)
assert worst_perfect < 1e-6 and worst_real < 1e-6

# off the plane the sheet acts as a charge -1 at distance d behind it
for z in (5.0, 20.0):
    v = quad(lambda s: perfect_density(s) * 2 * np.pi * s / np.hypot(s, z),
             0, np.inf, epsabs=1e-11)[0]
    assert abs(v * (d + z) - 1) < 1e-6

# Fourier road to the same density
for r in (0.0, 20.0, 60.0):
    v = quad(lambda q: q * j0(q * r) * np.exp(-q * d) / (2 * np.pi),
             0, 40 / d, epsabs=1e-13, limit=300)[0]
    assert abs(v / perfect_density(r) - 1) < 1e-6

# ---------- total and enclosed charge ----------
def integrate_disc(density, R):
    f = lambda s: 2 * np.pi * s * density(s)
    if np.isinf(R):
        return quad(f, 0, 3 * d)[0] + quad(f, 3 * d, np.inf)[0]
    return quad(f, 0, R, limit=300)[0]


total = integrate_disc(perfect_density, np.inf)
total_real = integrate_disc(real_density, np.inf)
assert abs(total - 1) < 1e-7 and abs(total_real - 1) < 1e-6
R_half, R_90 = np.sqrt(3) * d, np.sqrt(99) * d
assert abs(integrate_disc(perfect_density, R_half) - 0.5) < 1e-7
assert abs(integrate_disc(perfect_density, R_90) - 0.9) < 1e-7
for R in (15.0, 60.0):
    assert abs(integrate_disc(perfect_density, R) - enclosed(R)) < 1e-7


# ---------- neglected effects, as peak density / perfect peak ----------
def peak_ratio(length):
    return quad(lambda s: np.exp(-s) * (d / (d + length * s)) ** 2,
                0, np.inf)[0]


ratio_TF = peak_ratio(ell)

# finite thickness, rigid infinite-well profile
cells = 200
u = (np.arange(cells) + 0.5) / cells * width - width / 2
prob = np.cos(np.pi * u / width) ** 2
prob /= prob.sum()
separation = np.abs(u[:, None] - u[None, :])
q_grid = np.linspace(0, 1.6, 321)
A = np.array([prob @ np.exp(-q * u) for q in q_grid])
F = np.array([prob @ np.exp(-q * separation) @ prob for q in q_grid])
x = q_grid[100] * width
p2 = 4 * np.pi**2
A_closed = p2 * 2 * np.sinh(x / 2) / (x * (p2 + x * x))
F_closed = (3 * x + 2 * p2 / x
            - 2 * p2**2 * (1 - np.exp(-x)) / (x * x * (p2 + x * x))
            ) / (p2 + x * x)
assert abs(A[100] / A_closed - 1) < 1e-3   # midpoint grid error
assert abs(F[100] / F_closed - 1) < 1e-3
base = q_grid * np.exp(-q_grid * d) * d * d
ratio_check = simpson(base / (1 + q_grid * ell), x=q_grid)
assert abs(ratio_check - ratio_TF) < 1e-4
ratio_thick = simpson(base * A / (F + q_grid * ell), x=q_grid)

# exchange: slope of the chemical potential, in effective atomic units
def chemical_potential(n):
    kf = np.sqrt(2 * np.pi * n)
    disc = sheet_potential(lambda s: 1.0, kf, outer=kf)
    return np.pi * n - disc / (2 * np.pi)


n_eff = sheet * (2 * ell) ** 2
step = 1e-3 * n_eff
slope = (chemical_potential(n_eff + step)
         - chemical_potential(n_eff - step)) / (2 * step) / np.pi
exchange_factor = 1 - np.sqrt(2) * r_s / np.pi
assert abs(slope - exchange_factor) < 1e-4
ell_x = ell * exchange_factor
ratio_x = peak_ratio(ell_x)

# temperature: d(density)/d(chemical potential) from Fermi occupation
kT_use = const.k * T_use / meV
kT_room = const.k * T_room / meV
def occupation(mu):
    return quad(lambda E: expit(mu - E), 0, 60, epsabs=1e-12)[0]


t = E_F / kT_room
mu = brentq(lambda m: occupation(m) - t, -10, 10)
thermal = (occupation(mu + 1e-3) - occupation(mu - 1e-3)) / 2e-3
assert abs(thermal - (1 - np.exp(-t))) < 1e-5
ell_room = ell / (1 - np.exp(-t))
ell_use = ell / (1 - np.exp(-E_F / kT_use))
assert abs(ell_use / ell - 1) < 1e-6
ratio_room = peak_ratio(ell_room)

# static response of free 2D electrons is constant up to q = 2 k_F
def response(q):                       # q in units of k_F
    half = lambda c: np.sqrt(max(0.0, 1 - c * c))
    f = lambda k: (half(k - q / 2) - half(k + q / 2)) / (k * q)
    edges = sorted([max(0.0, q / 2 - 1), abs(1 - q / 2), 1 + q / 2])
    return 2 / np.pi * sum(quad(f, a, b, limit=300)[0]
                           for a, b in zip(edges[:-1], edges[1:]) if b > a)


assert abs(response(0.5) - 1) < 1e-5 and abs(response(1.5) - 1) < 1e-5
assert abs(response(3.0) - (1 - np.sqrt(1 - 4 / 9))) < 1e-5
cut = 2 * k_F * d
weight_above = (1 + cut) * np.exp(-cut)
numeric = quad(lambda y: y * np.exp(-y), cut, np.inf)[0]
assert abs(numeric / weight_above - 1) < 1e-6

# gate: sum over repeated images between two perfect planes
image = d + 2 * L * np.arange(-2000, 2001)
def gated_density(r):
    return float(np.sum(image / (2 * np.pi * (r * r + image**2) ** 1.5)))


share = integrate_disc(gated_density, 6 * L)
assert abs(share - (1 - d / L)) < 1e-5
ratio_gate = gated_density(0.0) / perfect_density(0.0)

# ---------- numbers for the text ----------
peak = perfect_density(0.0)
bare = coulomb / d
residual = peak * ratio_TF / dos
print(f"ion-sheet distance d = {d:.1f} nm; well width = {width:.1f} nm")
print(f"sheet density = {sheet_cm2:.2e} cm^-2; gate distance = {L:.0f} nm")
print(f"effective mass = {mass} m_e; relative permittivity = {kappa}")
print(f"peak excess density = {peak * PER_NM2_TO_CM2:.3e} cm^-2")
print(f"peak induced charge = "
      f"{-peak * PER_NM2_TO_CM2 * const.e * 1e6:.3e} uC/cm2")
for r in (0.0, 15.0, 30.0, 60.0, 90.0):
    print(f"r = {r:4.0f} nm: excess density = "
          f"{perfect_density(r) * PER_NM2_TO_CM2:.3e} cm^-2, "
          f"enclosed charge = {-enclosed(r):.4f} e")
print(f"total induced charge by quadrature = {-total:.8f} e")
print(f"total, Thomas-Fermi sheet = {-total_real:.8f} e")
print(f"radius holding half the charge = {R_half:.1f} nm")
print(f"radius holding 90% of the charge = {R_90:.1f} nm")
print(f"sheet electrons inside half-charge radius = "
      f"{sheet * np.pi * R_half**2:.1f}")
print(f"largest in-plane potential left / bare peak, perfect sheet = "
      f"{worst_perfect:.1e}")
print(f"Fermi energy = {E_F:.2f} meV; r_s = {r_s:.3f}")
print(f"bare ion potential at sheet = {bare:.2f} meV")
print(f"residual potential, Thomas-Fermi sheet = {residual:.3f} meV")
print(f"residual / bare potential = {residual / bare:.3f}")
print(f"screening length, Thomas-Fermi = {ell:.2f} nm")
print(f"screening length with exchange = {ell_x:.2f} nm")
print(f"screening length at {T_room:.0f} K = {ell_room:.2f} nm")
print(f"kT at {T_use:.0f} K = {kT_use:.3f} meV; "
      f"at {T_room:.0f} K = {kT_room:.2f} meV")
print("peak density relative to the perfect thin sheet:")
print(f"  Thomas-Fermi, thin layer = {ratio_TF:.3f}")
print(f"  Thomas-Fermi, finite thickness = {ratio_thick:.3f}")
print(f"  Thomas-Fermi with exchange, thin layer = {ratio_x:.3f}")
print(f"  Thomas-Fermi at {T_room:.0f} K, thin layer = {ratio_room:.3f}")
print(f"  perfect sheet with gate = {ratio_gate:.4f}")
print(f"charge on sheet with gate = {-share:.4f} e")
print(f"2 k_F d = {cut:.2f}; peak weight above 2 k_F = {weight_above:.2e}")
print(f"peak excess density / sheet density = {peak / sheet:.4f}")
print("all assertions hold")
```

Printed output:

```
ion-sheet distance d = 30.0 nm; well width = 10.0 nm
sheet density = 3.00e+11 cm^-2; gate distance = 150 nm
effective mass = 0.067 m_e; relative permittivity = 12.9
peak excess density = 1.768e+10 cm^-2
peak induced charge = -2.833e-03 uC/cm2
r =    0 nm: excess density = 1.768e+10 cm^-2, enclosed charge = -0.0000 e
r =   15 nm: excess density = 1.265e+10 cm^-2, enclosed charge = -0.1056 e
r =   30 nm: excess density = 6.252e+09 cm^-2, enclosed charge = -0.2929 e
r =   60 nm: excess density = 1.582e+09 cm^-2, enclosed charge = -0.5528 e
r =   90 nm: excess density = 5.592e+08 cm^-2, enclosed charge = -0.6838 e
total induced charge by quadrature = -1.00000000 e
total, Thomas-Fermi sheet = -1.00000000 e
radius holding half the charge = 52.0 nm
radius holding 90% of the charge = 298.5 nm
sheet electrons inside half-charge radius = 25.4
largest in-plane potential left / bare peak, perfect sheet = 2.3e-15
Fermi energy = 10.72 meV; r_s = 1.011
bare ion potential at sheet = 3.72 meV
residual potential, Thomas-Fermi sheet = 0.485 meV
residual / bare potential = 0.130
screening length, Thomas-Fermi = 5.09 nm
screening length with exchange = 2.78 nm
screening length at 300 K = 15.01 nm
kT at 4 K = 0.345 meV; at 300 K = 25.85 meV
peak density relative to the perfect thin sheet:
  Thomas-Fermi, thin layer = 0.767
  Thomas-Fermi, finite thickness = 0.840
  Thomas-Fermi with exchange, thin layer = 0.853
  Thomas-Fermi at 300 K, thin layer = 0.555
  perfect sheet with gate = 0.9951
charge on sheet with gate = -0.8000 e
2 k_F d = 8.24; peak weight above 2 k_F = 2.44e-03
peak excess density / sheet density = 0.0589
all assertions hold
```
